\section*{Least-squares cut redistribution as isotonic regression}

\subsection*{The problem and its premises}

A single track carries $n$ cuts. Cut $i$ has a desired centre $a_i$, and the labels follow the track, so $a_1\le a_2\le\dots\le a_n$. The centres $x_i$ actually placed may take any real value, and any two of them must be at least $g>0$ apart. No other rule restricts them. The placement is judged by the sum of squared displacements,
\begin{equation}
Q=\sum_{i=1}^{n}(x_i-a_i)^2 .
\label{eq:cost}
\end{equation}
The goal is to show that $Q$ is smallest at
\begin{equation}
x_i=i\,g+\max_{1\le j\le i}\;\min_{i\le k\le n}\;\frac{1}{k-j+1}\sum_{l=j}^{k}(a_l-l\,g).
\label{eq:result}
\end{equation}

At each \emph{Predict} prompt, cover the lines below it and write down your own answer before reading on.

\subsection*{Step 1: keep the cuts in order}

\textbf{Predict.} The spacing rule allows two cuts to trade places. Can a trade out of order ever reduce $Q$?

Take two labels $p<q$ whose cuts are out of order, $x_p>x_q$, and exchange their positions. The cost before the exchange minus the cost after it is
\begin{equation}
(x_p-a_p)^2+(x_q-a_q)^2-(x_q-a_p)^2-(x_p-a_q)^2
=2(x_p-x_q)(a_q-a_p)\ge 0 .
\label{eq:swap}
\end{equation}
The exchange therefore never raises $Q$. It leaves the set of occupied positions unchanged, so the spacing rule still holds. Exchanging neighbouring labels that are out of order removes one inversion at a time, and the process ends with $x_1<x_2<\dots<x_n$. The search can thus be confined to ordered placements. If two desired centres coincide, exchanging their labels may give an equal cost, and the ordered labelling is the one adopted here.

For an ordered placement, the distance between any two cuts is a sum of neighbouring gaps. The spacing rule then reduces to
\begin{equation}
x_{i+1}-x_i\ge g,\qquad i=1,\dots,n-1 .
\label{eq:gap}
\end{equation}

\subsection*{Step 2: remove the spacing from the constraint}

\textbf{Predict.} Which change of variable turns ``at least $g$ apart'' into ``not decreasing''?

Subtract a ruler of pitch $g$ from both the placed and the desired centres:
\begin{equation}
y_i=x_i-i\,g,\qquad b_i=a_i-i\,g .
\label{eq:shift}
\end{equation}
Then $x_i-a_i=y_i-b_i$ and $x_{i+1}-x_i-g=y_{i+1}-y_i$. The problem becomes
\begin{equation}
\text{minimize } Q=\sum_{i=1}^{n}(y_i-b_i)^2
\quad\text{subject to}\quad y_1\le y_2\le\dots\le y_n .
\label{eq:iso}
\end{equation}
This is isotonic regression with equal weights: the nondecreasing sequence closest to the data $b_i$ in the least-squares sense.

A minimizer exists, because $Q$ is continuous, grows without bound as the $y_i$ move away to infinity, and is considered on a closed nonempty set. It is also unique. Suppose $y$ and $z$ were two different minimizers. Their midpoint is nondecreasing too, and
\begin{equation}
\sum_i\Bigl(\frac{y_i+z_i}{2}-b_i\Bigr)^2
=\frac12\sum_i(y_i-b_i)^2+\frac12\sum_i(z_i-b_i)^2-\frac14\sum_i(y_i-z_i)^2 .
\label{eq:mid}
\end{equation}
The last term makes the midpoint cheaper than both, a contradiction.

\subsection*{Step 3: test the minimizer with small moves}

Let $y$ be the minimizer. Divide the labels into maximal runs of equal $y_i$, called blocks. Consider a block with labels $p,\dots,q$ and common value $v$. Any block before it has a smaller value, and any block after it has a larger one. Write
\begin{equation}
A(j,k)=\frac{1}{k-j+1}\sum_{l=j}^{k}b_l
\label{eq:mean}
\end{equation}
for the mean of the data over an interval of labels.

\textbf{Predict.} The whole block can slide a little either way without breaking the order. What does this imply for $v$?

Sliding the block by $\varepsilon$ changes its cost to $\sum_{l=p}^{q}(v+\varepsilon-b_l)^2$. Both signs of $\varepsilon$ are allowed, so the derivative at $\varepsilon=0$ vanishes:
\begin{equation}
2\sum_{l=p}^{q}(v-b_l)=0
\quad\Longrightarrow\quad A(p,q)=v .
\label{eq:blockmean}
\end{equation}

\textbf{Predict.} Now move just the first few members, $p,\dots,m$ with $p\le m\le q$. Which direction is allowed, and what inequality follows?

The head of the block can move down by a small $\varepsilon>0$: the preceding block lies strictly below, and any members left behind lie above. The cost changes by
\begin{equation}
\sum_{l=p}^{m}\bigl[(v-\varepsilon-b_l)^2-(v-b_l)^2\bigr]
=2\varepsilon\sum_{l=p}^{m}(b_l-v)+(m-p+1)\varepsilon^2 .
\label{eq:head}
\end{equation}
At a minimizer this change cannot be negative. Dividing by $\varepsilon$ and letting $\varepsilon\to0$ gives
\begin{equation}
A(p,m)\ge v,\qquad p\le m\le q .
\label{eq:headmean}
\end{equation}
By \eqref{eq:blockmean}, the deviations $b_l-v$ sum to zero over the block. Since every head has a nonnegative sum, the tail that remains has a nonpositive one. Hence
\begin{equation}
A(m,q)\le v,\qquad p\le m\le q ,
\label{eq:tailmean}
\end{equation}
where the case $m=p$ is the equality \eqref{eq:blockmean}.

\subsection*{Step 4: squeeze out the max--min formula}

Fix a label $i$ in the block $p,\dots,q$, so that $y_i=v$.

\textbf{Predict.} Which starting label $j$ makes $A(j,k)\ge v$ for every $k\ge i$?

Choose $j=p$. The interval from $p$ to $k$ consists of complete blocks and possibly the head of one further block. By \eqref{eq:blockmean} and \eqref{eq:headmean}, each piece has a mean no smaller than the value of its own block, which is at least $v$. The mean $A(p,k)$ is a weighted average of these pieces, so $A(p,k)\ge v$. Therefore
\begin{equation}
\max_{j\le i}\min_{k\ge i}A(j,k)\ \ge\ \min_{k\ge i}A(p,k)\ \ge\ v .
\label{eq:lower}
\end{equation}

For the opposite bound, take any $j\le i$ and choose $k=q$. The interval from $j$ to $q$ consists of complete blocks and possibly the tail of one earlier block, or it is a tail of the block containing $i$. By \eqref{eq:blockmean} and \eqref{eq:tailmean}, each piece has a mean no larger than its block value, which is at most $v$. Thus $A(j,q)\le v$, and
\begin{equation}
\min_{k\ge i}A(j,k)\le A(j,q)\le v\quad\text{for every }j\le i .
\label{eq:upper}
\end{equation}
Taking the maximum over $j$ and combining it with \eqref{eq:lower} gives
\begin{equation}
y_i=\max_{j\le i}\min_{k\ge i}A(j,k) .
\label{eq:maxmin}
\end{equation}
Substituting \eqref{eq:shift} and \eqref{eq:mean} restores the original positions and yields \eqref{eq:result}.

\subsection*{Step 5: read the blocks on the track}

\textbf{Predict.} What does a block look like in terms of the real positions $x_i$?

The labels $p,\dots,q$ have mean $(p+q)/2$. Let $\bar a$ be the mean desired centre of the block. Then $v=\bar a-g(p+q)/2$, and
\begin{equation}
x_i=\bar a+\Bigl(i-\frac{p+q}{2}\Bigr)g,\qquad p\le i\le q .
\label{eq:packed}
\end{equation}
Each block is packed at pitch $g$ about the centroid of its desired cuts.

The proof also supplies a certificate for a proposed solution. Suppose a division into consecutive blocks has strictly increasing block means, and suppose every head mean is at least the mean of its block. The tail inequality \eqref{eq:tailmean} then follows as before. Step 4 used no other properties, so the block means equal the right side of \eqref{eq:maxmin}. They are therefore the unique minimizer.

\subsection*{Numerical illustration: two clusters of immersion cuts}

Let the minimum centre spacing be $g=90$ nm. A model layout has three desired cuts in its first cluster and four in its second, with the centres $a_i$ given in the table.

\textbf{Predict.} The last two desired centres are 110.0 nm apart, which already satisfies the rule. Will the last cut stay where it is?

Try each cluster as one block. In the table, $p$ is the first label of the cluster, so $p=1$ or $p=4$. All entries except the labels are in nm.

\begin{center}
\begin{tabular}{rrrrrr}
$i$ & $a_i$ & $b_i$ & $A(p,i)$ & $x_i$ & $x_i-a_i$ \\
\hline
1 & $100$ & $10.0$ & $10.0$ & $70.0$ & $-30.0$ \\
2 & $150$ & $-30.0$ & $-10.0$ & $160.0$ & $10.0$ \\
3 & $230$ & $-40.0$ & $-20.0$ & $250.0$ & $20.0$ \\
\hline
4 & $520$ & $160.0$ & $160.0$ & $485.0$ & $-35.0$ \\
5 & $570$ & $120.0$ & $140.0$ & $575.0$ & $5.0$ \\
6 & $640$ & $100.0$ & $126.7$ & $665.0$ & $25.0$ \\
7 & $750$ & $120.0$ & $125.0$ & $755.0$ & $5.0$ \\
\end{tabular}
\end{center}

Within each cluster, every running mean $A(p,i)$ is at least the final one, which is the block mean. The two block means, $-20.0$ nm and $125.0$ nm, are in increasing order. The certificate is satisfied, so the tabulated $x_i$ minimize $Q$ for all seven cuts together.

The last cut does move, by 5.0 nm. If cuts 4 to 6 were packed about their own centroid, cut 6 would sit at 666.7 nm. That is 83.3 nm from the desired centre of cut 7, less than the required spacing, so cut 7 joins the block. The clusters themselves remain separate: cuts 3 and 4 end up 235.0 nm apart. The minimum cost is $Q=3300.0$ nm$^2$, which corresponds to a root-mean-square displacement $\sqrt{Q/7}$ of 21.7 nm.